# Appendix: Size scaling of micro-LED efficiency with sidewall recombination

## 1. Model and conventions

A square mesa of side $L$ contains an active layer of thickness $d$. Electrons and holes have equal density $n(x,y,t)$, uniform across the layer, with $|x|,|y|\le L/2$. They diffuse with a constant ambipolar diffusivity $D$, and current injects them uniformly at the rate $G=J/(ed)$ per volume, where $J$ is the current density and $e$ the elementary charge. Leakage past the active layer is left out. Then

$$\frac{\partial n}{\partial t}=D\nabla^2n-R(n)+G,\qquad R(n)=A_0n+Bn^2+Cn^3 .$$

The three terms of $R$ are bulk defect, radiative and Auger recombination. At the sidewalls a recombination velocity $S$ sets the outward flux,

$$-D\,\frac{\partial n}{\partial\nu}=Sn ,$$

with $\nu$ the outward normal. The internal quantum efficiency is $\eta=B\langle n^2\rangle/G$, where angle brackets denote the mean over the mesa. "Peak" means the maximum of $\eta$ over $J$ at fixed $L$.

The numbers below belong to a model of a red AlGaInP mesa. Its parameters are assumed: $S=$ 10⁵ cm/s, $D=$ 5 cm²/s, $A_0=$ 10⁶ s⁻¹, $B=$ 10⁻¹⁰ cm³/s, $C=$ 10⁻²⁹ cm⁶/s and $d=$ 20 nm.

## 2. Dimensional analysis

Measure lengths in $L$ and densities in $N=\sqrt{D/(CL^2)}$, so that $n=Nm$. The steady state becomes

$$\nabla^2m-\alpha m-qm^2-m^3+g=0,\qquad \frac{\partial m}{\partial\nu}=-\sigma m,$$

with the groups

$$\sigma=\frac{SL}{D},\qquad \alpha=\frac{A_0L^2}{D},\qquad q=\frac{BL}{\sqrt{CD}}=\frac{L}{L_*},\qquad L_*=\frac{\sqrt{CD}}{B},$$

and the scaled injection $g=GL^2/(DN)$. The efficiency is $\eta=q\langle m^2\rangle/g$. Maximising over $g$ leaves a peak efficiency that depends on $\sigma$, $\alpha$ and $q$, and

$$J_{\rm peak}=\frac{ed\,D^{3/2}}{C^{1/2}L^3}\,g_{\rm peak}(\sigma,\alpha,q).$$

The length $L_*$ compares radiative recombination with diffusion and Auger recombination. Its companion is the velocity $S_*=D/L_*=B\sqrt{D/C}$. In the model $L_*=$ 0.707 µm and $S_*=$ 7.07 × 10⁴ cm/s.

## 3. Decay of the fundamental mode

With injection off and a density so low that $Bn$ and $Cn^2$ are small beside the linear loss, the slowest mode is $n\propto\cos kx\cos ky$. It decays at the rate $A_0+A_s$, where $A_s=2Dk^2$. With $u=kL/2$ the sidewall condition gives

$$u\tan u=\frac{\sigma}{2},\qquad 0<u<\frac{\pi}{2},\qquad A_s=\frac{8Du^2}{L^2}.$$

**Small $\sigma$.** Since $u\tan u=u^2+u^4/3+\dots$, inversion gives $u^2=\sigma/2-\sigma^2/12+\dots$, hence

$$A_s=\frac{4S}{L}\left(1-\frac{SL}{6D}+\dots\right).$$

The leading term is the sidewall velocity times the perimeter-to-area ratio $4/L$.

**Large $\sigma$.** Here $u=(\pi/2)(1-2/\sigma+\dots)$, hence

$$A_s=\frac{2\pi^2D}{L^2}\left(1-\frac{4D}{SL}+\dots\right).$$

The loss saturates as $S$ grows, because carriers must first diffuse to the wall.

Both leading terms are upper bounds: $u\tan u>u^2$ gives $A_s<4S/L$, and $u<\pi/2$ gives $A_s<2\pi^2D/L^2$. They cross at

$$L_\times=\frac{\pi^2D}{2S},$$

which is 2.47 µm in the model. The third column below follows from the numerical root $u$.

| $L$ (µm) | $\sigma$ | $A_s$ (s⁻¹) | $4S/L$ (s⁻¹) | $2\pi^2D/L^2$ (s⁻¹) |
|---|---|---|---|---|
| 0.100 | 0.200 | 3.87 × 10¹⁰ | 4.00 × 10¹⁰ | 9.87 × 10¹¹ |
| 1.00 | 2.00 | 2.96 × 10⁹ | 4.00 × 10⁹ | 9.87 × 10⁹ |
| 10.0 | 20.0 | 8.17 × 10⁷ | 4.00 × 10⁸ | 9.87 × 10⁷ |
| 100 | 200 | 9.68 × 10⁵ | 4.00 × 10⁷ | 9.87 × 10⁵ |

At large $\sigma$ the ratio of wall density to centre density along a midline is $\cos u\approx\pi D/(SL)$, which tends to zero. A uniform-density efficiency formula therefore cannot be completed by inserting $2\pi^2D/L^2$; the steady profile under injection has to be found separately, as in Section 6.

## 4. When the steady profile is nearly uniform

Write $n=\bar n+\delta$ with $\langle\delta\rangle=0$. Averaging the steady equation gives

$$G=\langle R(n)\rangle+\frac{4S}{L}\,n_{\rm w},$$

where $n_{\rm w}$ is the density averaged along the walls. To first order in $S$,

$$D\nabla^2\delta-R'(\bar n)\,\delta=-\frac{4S\bar n}{L},\qquad \frac{\partial\delta}{\partial\nu}=-\frac{S\bar n}{D}.$$

Define $\kappa=\sqrt{R'(\bar n)/D}$, so that $1/\kappa$ is the diffusion length for small density changes. The solution is $\delta=f(x)+f(y)$ with

$$f(x)=-\frac{S\bar n}{D\kappa}\,\frac{\cosh\kappa x}{\sinh(\kappa L/2)}+\frac{2S\bar n}{DL\kappa^2}.$$

The average of $f$ vanishes, so $n_{\rm w}=\bar n+f(L/2)=\bar n(1-\varepsilon)$, with

$$\varepsilon=\frac{S}{D\kappa}\,\mathcal L\!\left(\frac{\kappa L}{2}\right),\qquad \mathcal L(z)=\coth z-\frac1z=\sum_{j=1}^{\infty}\frac{2z}{z^2+j^2\pi^2}.$$

Two limits follow:

- For $\kappa L\ll1$, $\varepsilon\to SL/(6D)$, the same correction as in the fundamental mode.
- For $\kappa L\gg1$, $\varepsilon\to S/(D\kappa)$.

Dropping $z^2$ from each denominator of the series gives $\mathcal L(z)<z/3$, so $\varepsilon<SL/(6D)$ at every $\kappa L$. The condition $SL/D\ll1$ thus suffices for a nearly uniform density, whether or not $L$ is below the diffusion length. The sidewall loss per carrier is then $4S/L$ to leading order. Replacing $\langle R(n)\rangle$ by $R(\bar n)$ changes the balance at order $S^2$.

## 5. Surface-limited efficiency

For $\varepsilon\ll1$ the mesa obeys a uniform-density balance with

$$A=A_0+\frac{4S}{L},\qquad \eta=\frac{Bn^2}{An+Bn^2+Cn^3}=\left[1+\frac1B\left(\frac An+Cn\right)\right]^{-1}.$$

The bracket is smallest where $A/n=Cn$. With $Q=B/\sqrt{AC}$,

$$n_{\rm peak}=\sqrt{\frac AC},\qquad \eta_{\rm peak}=\frac{Q}{Q+2},\qquad J_{\rm peak}=ed\,\frac{AB}{C}\left(1+\frac2Q\right).$$

### Bulk against sidewall loss

The two parts of $A$ are equal at $L_A=4S/A_0$. For $L\gg L_A$,

$$Q=\frac{B}{\sqrt{A_0C}}\left(1-\frac{L_A}{2L}+\dots\right).$$

For $L\ll L_A$,

$$Q=B\sqrt{\frac{L}{4SC}}\left(1-\frac{L}{2L_A}+\dots\right),\qquad n_{\rm peak}=\sqrt{\frac{4S}{CL}}\left(1+\frac{L}{2L_A}+\dots\right).$$

Hence $Q\propto L^{1/2}$ and $n_{\rm peak}\propto L^{-1/2}$ in small mesas. These uses of $L_A$ presuppose $\varepsilon\ll1$ at the same $L$.

### High and low quality factor

For $Q\gg2$,

$$\eta_{\rm peak}=1-\frac2Q+\frac4{Q^2}-\dots,\qquad J_{\rm peak}\simeq\frac{4edBS}{CL}\left(1+\frac2Q\right).$$

For $Q\ll2$,

$$\eta_{\rm peak}=\frac Q2-\frac{Q^2}4+\dots,\qquad J_{\rm peak}\simeq\frac{2ed}{\sqrt C}\left(\frac{4S}{L}\right)^{3/2}\left(1+\frac Q2\right).$$

Both current formulas take $L\ll L_A$. In that range the local exponent is

$$\frac{d\ln J_{\rm peak}}{d\ln L}=-\frac{Q+3}{Q+2},$$

which runs from $-1$ at large $Q$ to $-3/2$ at small $Q$. The crossover $Q=2$ lies at

$$L_Q=\frac{16SC}{B^2}.$$

### When the $1/L$ law has room

The $1/L$ law needs $L\gg L_Q$ together with $\varepsilon\ll1$. Because $\mathcal L(z)$ behaves as $z/3$ at small $z$ and tends to 1 at large $z$, a small $\varepsilon$ requires that $\sigma$ or $S/(D\kappa)$ be small.

- The first route needs $L_Q\ll D/S$, or $16S^2\ll S_*^2$.
- On the second route, $R'\approx2Bn_{\rm peak}$ for $Q\gg2$. Then $S/(D\kappa)=1$ at $L_e=16B^2D^2/(CS^3)$, and the law needs $L_Q\ll L\ll L_e$. Since $L_Q/L_e=(S/S_*)^4$, this again demands $S\ll S_*$.

In the model $L_Q=$ 16.0 µm exceeds $L_e=$ 4.00 µm, and $S$ exceeds $S_*$. The $1/L$ law therefore has no range there.

### Fixed current below the peak

Let $n\ll A/B$ and $n\ll\sqrt{A/C}$, and put $y=BJ/(edA^2)$. Without the Auger term, $w=Bn/A$ obeys $w+w^2=y$, and $\eta=w^2/y$. Thus

$$\eta=y(1-2y+\dots),$$

where the Auger term stays below the displayed correction if $y\ll Q^2$. At fixed $J$ and $L\ll L_A$, $\eta\propto L^2$: the efficiency falls faster with shrinking size than its peak does.

## 6. Edge-layer limit of a wide mesa

Now let the mesa be much wider than $\ell=\sqrt{D/(Bn_0)}$, where $n_0$ is the interior density, and let non-radiative losses be a small fraction of $G$. Then $G\approx Bn_0^2$. At distance $s$ from a wall,

$$D\frac{d^2n}{ds^2}=B(n^2-n_0^2).$$

Multiplication by $dn/ds$ and integration from the interior give

$$\frac D2\left(\frac{dn}{ds}\right)^2=\frac B3(n_0-n)^2(2n_0+n).$$

With $r=n_{\rm w}/n_0$ the sidewall condition becomes

$$S^2r^2=\frac23DBn_0(1-r)^2(2+r).$$

**Weak wall, $S\ll\sqrt{DBn_0}$.** Here $r=1-S/\sqrt{2DBn_0}+\dots$, in agreement with $\varepsilon$ for $\kappa^2=2Bn_0/D$. The flux per wall area is $Sn_0$ to leading order.

**Strong wall, $S\gg\sqrt{DBn_0}$.** Here $r\approx2\sqrt{DBn_0/3}/S$, and the flux is

$$F=\sqrt{\frac{4DBn_0^3}{3}}\left(1-\frac{\sqrt3}{2}\,\frac{\sqrt{DBn_0}}{S}+\dots\right).$$

The two leading fluxes are equal at $S=\sqrt{4DBn_0/3}$.

### Peak efficiency

The edge takes the fraction $4F/(LG)$ of the injected carriers. Corner regions have relative area of order $(\ell/L)^2$ and enter at higher order. For a strong wall the loss is

$$1-\eta=\frac{8}{\sqrt3\,L}\sqrt{\frac{D}{Bn_0}}+\frac{Cn_0}{B}-\frac{4D}{SL}+\frac{A_0}{Bn_0}.$$

The first two terms have their minimum at

$$n_{\rm peak}=\left(\frac{16BD}{3C^2L^2}\right)^{1/3},\qquad 1-\eta_{\rm peak}=\left(\frac{12L_*}{L}\right)^{2/3}.$$

The finite-$S$ term does not depend on $n_0$, so it leaves the position of the minimum unchanged. To first order in $A_0$ the bulk term adds its value at that position:

$$1-\eta_{\rm peak}\simeq\left(\frac{12L_*}{L}\right)^{2/3}-\frac{4D}{SL}+\frac{A_0}{Bn_{\rm peak}}.$$

To leading order $J_{\rm peak}=edBn_{\rm peak}^2\propto L^{-4/3}$.

Towards larger mesas the bulk density $n_b=\sqrt{A_0/C}$ takes over. A crossover is defined by equal edge and bulk-defect losses at $n_b$:

$$L_b=\frac{8}{\sqrt3}\,\frac{\sqrt{DBn_b}}{A_0},$$

which is 581 µm in the model.

### Narrow mesa with strong walls

If instead $D/S\ll L\ll L_*$ and $\alpha\ll1$, the scaled problem has $m=0$ at the walls and a radiative term that acts as a perturbation. The ratio $\langle m^2\rangle/g$ varies as $g$ at small $g$ and as $g^{-1/3}$ at large $g$, so it has a maximum at a finite $g$ independent of $L$. Thus $\eta_{\rm peak}\propto L$, $n_{\rm peak}\propto L^{-1}$ and $J_{\rm peak}\propto L^{-3}$. This range needs $S\gg S_*$.

## 7. Summary of the regimes

| Regime | Efficiency | $n_{\rm peak}$ | $J_{\rm peak}$ |
|---|---|---|---|
| Surface-limited, $L\ll L_A$, $Q\gg2$ | $1-\eta_{\rm peak}\propto L^{-1/2}$ | $L^{-1/2}$ | $L^{-1}$ |
| Surface-limited, $L\ll L_A$, $Q\ll2$ | $\eta_{\rm peak}\propto L^{1/2}$ | $L^{-1/2}$ | $L^{-3/2}$ |
| Strong wall, wide mesa, $L\ll L_b$ | $1-\eta_{\rm peak}\propto L^{-2/3}$ | $L^{-2/3}$ | $L^{-4/3}$ |
| Strong wall, narrow mesa | $\eta_{\rm peak}\propto L$ | $L^{-1}$ | $L^{-3}$ |

## 8. Numbers for the model mesa

**Surface-limited end.** At $L=$ 0.100 µm, $\sigma/6=$ 0.0333, which bounds $\varepsilon$. The balance of Section 5 gives $Q=$ 0.158, $\eta_{\rm peak}=$ 7.33 %, $n_{\rm peak}=$ 6.32 × 10¹⁹ cm⁻³ and $J_{\rm peak}=$ 1.75 × 10⁶ A/cm². At a current density of 100 A/cm² the low-current formula gives $\eta=$ 0.00195 %.

**Wide end.** At the two sizes below, $S$ exceeds the crossover velocity $\sqrt{4DBn_0/3}$. The efficiencies include the finite-$S$ and bulk corrections; the densities and currents are leading-order values.

| $L$ (µm) | $\ell$ (µm) | $n_{\rm peak}$ (cm⁻³) | $J_{\rm peak}$ (A/cm²) | $\eta_{\rm peak}$ (%) |
|---|---|---|---|---|
| 100 | 2.79 | 6.44 × 10¹⁷ | 13.3 | 81.1 |
| 200 | 3.51 | 4.05 × 10¹⁷ | 5.27 | 86.4 |

**Reduced sidewall velocity.** Lower $S$ to an assumed 10³ cm/s and keep the other parameters. At $L=$ 10.0 µm, $Q=$ 14.1, $\eta_{\rm peak}=$ 87.6 %, $n_{\rm peak}=$ 7.07 × 10¹⁷ cm⁻³ and $J_{\rm peak}=$ 18.3 A/cm². The side is $\kappa L=$ 5.61 diffusion lengths, yet $\varepsilon=$ 0.0232. The surface-limited balance therefore holds to leading order in a mesa wider than its diffusion length.